# Arrhenius slope of hydrogen diffusion among Gaussian traps with a common saddle: test program

```python
# Result under test: hydrogen hopping between sites of Gaussian energy E
# (mean 0, standard deviation SPREAD) over one common saddle at energy BARRIER.
# For very dilute hydrogen in equilibrium over the sites, the Arrhenius slope
# -d ln D / d beta equals BARRIER + SPREAD**2 * beta, with beta = 1/(k T).
# D: diffusivity; rate(E): hop rate to each neighbour; energies in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit
from scipy.stats import norm

K_B = const.k / const.e
SPREAD, BARRIER = 0.10, 0.45
ATTEMPT = 1.0e13            # 1/s, per neighbour
SPACING_NM, FILM_NM, GATE_NM = 0.5, 100.0, 10.0
T_MAIN, T_HOT = 300.0, 400.0
beta = 1 / (K_B * T_MAIN)
beta_hot = 1 / (K_B * T_HOT)

energy = np.linspace(-1.6, 1.6, 64001)
weight = np.exp(-energy**2 / (2 * SPREAD**2))
weight /= weight.sum()


def average(values):
    return float(np.sum(weight * values))


def rate(b):
    return ATTEMPT * np.exp(-b * (BARRIER - energy))


def slope(function, b):
    step = 1e-3 * b
    return -(np.log(function(b + step)) - np.log(function(b - step))) / (2 * step)


def diffusivity(b):         # cm^2/s, from the mean dwell time
    return (SPACING_NM * 1e-7)**2 / average(1 / rate(b))


# Main slope: quadrature and finite differences against the closed formula
for temperature in (250.0, T_MAIN, T_HOT):
    b = 1 / (K_B * temperature)
    assert abs(slope(diffusivity, b) - BARRIER - SPREAD**2 * b) < 1e-5
excess = slope(diffusivity, beta) - BARRIER
assert round(excess, 2) == 0.39
log_reduction = (SPREAD * beta)**2 / 2
D_mean_site = (SPACING_NM * 1e-7)**2 * ATTEMPT * np.exp(-beta * BARRIER)
D_main, D_hot = diffusivity(beta), diffusivity(beta_hot)
assert abs(D_main / (D_mean_site * np.exp(-log_reduction)) - 1) < 1e-6

# Occupied sites: shifted Gaussian of unchanged width
boltzmann = np.exp(-beta * energy)
occupied_mean = average(energy * boltzmann) / average(boltzmann)
occupied_var = average(energy**2 * boltzmann) / average(boltzmann) - occupied_mean**2
assert abs(occupied_mean + SPREAD**2 * beta) < 1e-6
assert abs(np.sqrt(occupied_var) - SPREAD) < 1e-6

# Chord between two temperatures, and extrapolation of the tangent
chord = np.log(D_hot / D_main) / (beta - beta_hot) - BARRIER
assert abs(chord - SPREAD**2 * (beta + beta_hot) / 2) < 1e-6
tangent_hot = D_main * np.exp((BARRIER + excess) * (beta - beta_hot))
overestimate = tangent_hot / D_hot
assert abs(np.log(overestimate) - (SPREAD * (beta - beta_hot))**2 / 2) < 1e-4
tangent_prefactor = D_main * np.exp((BARRIER + excess) * beta)
true_prefactor = (SPACING_NM * 1e-7)**2 * ATTEMPT
prefactor_gain = tangent_prefactor / true_prefactor
assert abs(np.log(prefactor_gain) - log_reduction) < 1e-3

# Release just after uniform filling: the shift has the opposite sign
uniform_full = slope(lambda b: average(rate(b)), beta) - BARRIER
assert abs(uniform_full + SPREAD**2 * beta) < 1e-5
bound = energy < BARRIER
uniform_bound = slope(lambda b: average(bound * rate(b)), beta) - BARRIER


# Three-dimensional master equation: slowest mode of long wavelength
SIDE = 5


def lattice_diffusivity(site, saddle, b, phase=1e-3):
    count = SIDE**3
    index = np.arange(count).reshape(SIDE, SIDE, SIDE)
    bonds = np.zeros((count, count), complex)
    for axis in range(3):
        start = index.ravel()
        end = np.roll(index, -1, axis=axis).ravel()
        g = np.exp(-b * saddle[axis])
        turn = np.exp(1j * phase) if axis == 0 else 1.0
        for i, j, gij in zip(start, end, g):
            bonds[i, i] += gij
            bonds[j, j] += gij
            bonds[i, j] -= gij * turn
            bonds[j, i] -= gij * np.conj(turn)
    root = np.exp(-b * site / 2)
    times = root[:, None] * np.linalg.inv(bonds) * root[None, :]
    times = (times + times.conj().T) / 2
    return 1 / (np.linalg.eigvalsh(times)[-1] * phase**2)


rng = np.random.default_rng(7)
site = SPREAD * rng.standard_normal(SIDE**3)
flat = np.zeros((3, SIDE**3))
lattice_D = lattice_diffusivity(site, flat, beta)
dwell_D = 1 / np.mean(np.exp(-beta * site))
assert abs(lattice_D / dwell_D - 1) < 2e-3

# Spread of saddle energies: effective bond factor between its two bounds
SADDLE_SPREAD = 0.05
saddle = rng.standard_normal((3, SIDE**3))
saddle = SADDLE_SPREAD * (saddle - saddle.mean()) / saddle.std()


def bond_factor(b):
    return lattice_diffusivity(site, saddle, b) * np.mean(np.exp(-b * site))


along_x = np.exp(-beta * saddle[0])
bond_value = bond_factor(beta)
assert 1 / np.mean(1 / along_x) < bond_value < np.mean(along_x)
saddle_shift = slope(bond_factor, beta)
saddle_bound = np.exp((SADDLE_SPREAD * beta)**2 / 2)


# Finite filling: at most one atom per site
def occupation(b, filling):
    def mismatch(mu):
        return np.log(average(expit(-b * (energy - mu))) / filling)
    mu = brentq(mismatch, -1.5, 0.5, xtol=1e-13)
    return expit(-b * (energy - mu))


def filled_excess(filling):
    direct = slope(lambda b: average(occupation(b, filling) * rate(b)) / filling, beta)
    p = occupation(beta, filling)
    edge_energy = average(energy * p * (1 - p)) / average(p * (1 - p))
    assert abs(direct - (BARRIER - edge_energy)) < 1e-4
    return direct - BARRIER


fillings = (1e-10, 1e-8, 1e-6, 1e-5, 1e-4, 1e-3, 1e-2)
filling_excess = {filling: filled_excess(filling) for filling in fillings}
shifts = list(filling_excess.values())
assert all(x > y for x, y in zip(shifts, shifts[1:]))
assert abs(shifts[0] - excess) < 1e-3
# Dilute condition: chemical potential three spreads below the occupied mean
dilute_filling = np.exp(-log_reduction - 3 * SPREAD * beta)
dilute_excess = filled_excess(dilute_filling)
assert abs(dilute_excess - excess) < 5e-3

# Gaussian tail cut off on the deep side
cut_excess = {}
for cut in (3, 4):
    kept = energy > -cut * SPREAD
    cut_excess[cut] = slope(lambda b: 1 / average(kept / rate(b)), beta) - BARRIER
    assert cut_excess[cut] < excess

# Quantum factor: parabolic saddle and one harmonic well mode
QUANTUM_H = 0.10            # eV, hbar*omega of well and saddle for H
mass_ratio = const.physical_constants["deuteron-proton mass ratio"][0]
quantum = {"H": QUANTUM_H, "D": QUANTUM_H / np.sqrt(mass_ratio)}


def quantum_factor(b, quantum_energy):
    def passed(e):
        return b * np.exp(-b * e) * expit(2 * np.pi * e / quantum_energy)
    tunnel = quad(passed, -BARRIER, 1.5, points=[0.0], epsabs=1e-11, limit=200)[0]
    levels = np.exp(-b * quantum_energy * (np.arange(200) + 0.5)).sum()
    return tunnel / (b * quantum_energy * levels)


factor, quantum_shift = {}, {}
for name, hw in quantum.items():
    x = beta * hw / 2
    factor[name] = quantum_factor(beta, hw)
    assert abs(factor[name] / (np.sinh(x) / np.sin(x)) - 1) < 1e-3
    quantum_shift[name] = slope(lambda b: quantum_factor(b, hw), beta)
    formula = -hw / 2 * (1 / np.tanh(x) - 1 / np.tan(x))
    assert abs(quantum_shift[name] - formula) < 1e-3
isotope_ratio = np.sqrt(mass_ratio) * factor["H"] / factor["D"]
crossover = QUANTUM_H / (2 * np.pi * K_B)
assert crossover < T_MAIN

# Sampling of deep sites, diffusion time, field
deep_fraction = norm.cdf(occupied_mean / SPREAD)
hops_film = 3 * (FILM_NM / SPACING_NM)**2
hops_gate = 3 * (GATE_NM / SPACING_NM)**2
assert hops_gate < 1 / deep_fraction < hops_film
dwell_ratio = average(boltzmann**2) / average(boltzmann)**2
assert abs(np.log(dwell_ratio) - (SPREAD * beta)**2) < 1e-5
diffusion_time = (FILM_NM * 1e-7)**2 / (2 * D_main)
FIELD_MV_CM = 1.0
field_lowering = FIELD_MV_CM * 1e8 * SPACING_NM * 1e-9 / 2
site_density = (SPACING_NM * 1e-7)**-3

print(f"Site energy spread: {SPREAD:.2f} eV; mean-site barrier: {BARRIER:.2f} eV")
print(f"Attempt frequency per neighbour: {ATTEMPT:.1e} 1/s")
print(f"Site spacing: {SPACING_NM:.1f} nm; film thickness: {FILM_NM:.0f} nm")
print(f"kT at {T_MAIN:.0f} K: {1 / beta:.5f} eV")
print(f"Spread over kT at 300 K: {SPREAD * beta:.3f}")
print(f"Excess slope at 300 K: {excess:.4f} eV")
print(f"Total local slope at 300 K: {BARRIER + excess:.3f} eV")
for temperature in (250.0, T_HOT):
    value = slope(diffusivity, 1 / (K_B * temperature)) - BARRIER
    print(f"Excess slope at {temperature:.0f} K: {value:.3f} eV")
print(f"Mean occupied energy minus mean site energy: {occupied_mean:.4f} eV")
print(f"Width of occupied distribution: {np.sqrt(occupied_var):.3f} eV")
print(f"D without spread, 300 K: {D_mean_site:.2e} cm2/s")
print(f"Exponent of reduction by spread: {log_reduction:.3f}")
print(f"D with spread, 300 K: {D_main:.2e} cm2/s")
print(f"D with spread, 400 K: {D_hot:.2e} cm2/s")
print(f"Diffusion time L^2/(2D), 300 K: {diffusion_time:.0f} s")
print(f"Chord excess, 300 to 400 K: {chord:.3f} eV")
print(f"Tangent overestimates D at 400 K by factor: {overestimate:.2f}")
print(f"True prefactor of D: {true_prefactor:.2e} cm2/s")
print(f"Tangent prefactor over true prefactor: {prefactor_gain:.0f}")
print(f"Uniform filling, full Gaussian, slope shift: {uniform_full:.3f} eV")
print(f"Uniform filling, sites below saddle, shift: {uniform_bound:.3f} eV")
print(f"Lattice test, D from slowest mode over a^2/<1/w>: {lattice_D / dwell_D:.5f}")
print(f"Site density: {site_density:.1e} 1/cm3")
print(f"Largest filling for dilute law: {dilute_filling:.1e} atoms per site")
print(f"Same as hydrogen density: {dilute_filling * site_density:.1e} 1/cm3")
print(f"Excess slope of mean escape rate at that filling: {dilute_excess:.4f} eV")
for filling, value in filling_excess.items():
    print(f"Excess slope of mean escape rate at filling {filling:.0e} per site: {value:.3f} eV")
for cut, value in cut_excess.items():
    print(f"Excess slope, deep tail cut at {cut} spreads: {value:.3f} eV")
print(f"Saddle spread tried: {SADDLE_SPREAD:.2f} eV")
print(f"Bounds on D change, Gaussian saddles: 1/{saddle_bound:.2f} to {saddle_bound:.2f}")
print(f"D change factor, one 125-site 3D sample: {bond_value:.2f}")
print(f"Slope shift, same sample: {saddle_shift:.3f} eV")
for name, hw in quantum.items():
    print(f"{name} mode quantum: {hw:.4f} eV; rate factor: {factor[name]:.2f}")
    print(f"{name} quantum shift of total slope: {quantum_shift[name]:.3f} eV")
print(f"H/D rate ratio: classical {np.sqrt(mass_ratio):.3f}, quantum {isotope_ratio:.2f}")
print(f"Tunnelling crossover temperature for H: {crossover:.0f} K")
print(f"Barrier lowering for a proton at {FIELD_MV_CM:.0f} MV/cm: {field_lowering:.3f} eV")
print(f"Fraction of sites below mean occupied energy: {deep_fraction:.2e}")
print(f"Mean number of distinct sites visited to meet one of them: {1 / deep_fraction:.0f}")
print(f"Mean hops from closed entry face across {FILM_NM:.0f} nm: {hops_film:.0f}; {GATE_NM:.0f} nm: {hops_gate:.0f}")
print(f"Site-mean dwell times, mean square over squared mean: {dwell_ratio:.2e}")
print("tests ok")
```

Output:

```
Site energy spread: 0.10 eV; mean-site barrier: 0.45 eV
Attempt frequency per neighbour: 1.0e+13 1/s
Site spacing: 0.5 nm; film thickness: 100 nm
kT at 300 K: 0.02585 eV
Spread over kT at 300 K: 3.868
Excess slope at 300 K: 0.3868 eV
Total local slope at 300 K: 0.837 eV
Excess slope at 250 K: 0.464 eV
Excess slope at 400 K: 0.290 eV
Mean occupied energy minus mean site energy: -0.3868 eV
Width of occupied distribution: 0.100 eV
D without spread, 300 K: 6.89e-10 cm2/s
Exponent of reduction by spread: 7.481
D with spread, 300 K: 3.88e-13 cm2/s
D with spread, 400 K: 7.95e-10 cm2/s
Diffusion time L^2/(2D), 300 K: 129 s
Chord excess, 300 to 400 K: 0.338 eV
Tangent overestimates D at 400 K by factor: 1.60
True prefactor of D: 2.50e-02 cm2/s
Tangent prefactor over true prefactor: 1775
Uniform filling, full Gaussian, slope shift: -0.387 eV
Uniform filling, sites below saddle, shift: -0.342 eV
Lattice test, D from slowest mode over a^2/<1/w>: 0.99999
Site density: 8.0e+21 1/cm3
Largest filling for dilute law: 5.1e-09 atoms per site
Same as hydrogen density: 4.1e+13 1/cm3
Excess slope of mean escape rate at that filling: 0.3853 eV
Excess slope of mean escape rate at filling 1e-10 per site: 0.387 eV
Excess slope of mean escape rate at filling 1e-08 per site: 0.385 eV
Excess slope of mean escape rate at filling 1e-06 per site: 0.368 eV
Excess slope of mean escape rate at filling 1e-05 per site: 0.348 eV
Excess slope of mean escape rate at filling 1e-04 per site: 0.316 eV
Excess slope of mean escape rate at filling 1e-03 per site: 0.271 eV
Excess slope of mean escape rate at filling 1e-02 per site: 0.209 eV
Excess slope, deep tail cut at 3 spreads: 0.245 eV
Excess slope, deep tail cut at 4 spreads: 0.315 eV
Saddle spread tried: 0.05 eV
Bounds on D change, Gaussian saddles: 1/6.49 to 6.49
D change factor, one 125-site 3D sample: 1.53
Slope shift, same sample: -0.018 eV
H mode quantum: 0.1000 eV; rate factor: 3.62
H quantum shift of total slope: -0.071 eV
D mode quantum: 0.0707 eV; rate factor: 1.87
D quantum shift of total slope: -0.033 eV
H/D rate ratio: classical 1.414, quantum 2.73
Tunnelling crossover temperature for H: 185 K
Barrier lowering for a proton at 1 MV/cm: 0.025 eV
Fraction of sites below mean occupied energy: 5.48e-05
Mean number of distinct sites visited to meet one of them: 18239
Mean hops from closed entry face across 100 nm: 120000; 10 nm: 1200
Site-mean dwell times, mean square over squared mean: 3.15e+06
tests ok
```
